# Nuclear-spin species of CD3 and CH3 ligands under threefold rotation: verification in Python

```python
# RESULT UNDER TEST: the n^3 spin functions of three equal nuclei (n = 2I+1)
# split under the cyclic permutation P into (n^3+2n)/3 functions of species A
# (eigenvalue 1) and (n^3-n)/3 of each species Ea, Eb (eigenvalues eps, eps*,
# eps = exp(2 pi i/3)): 4, 2, 2 for CH3 and 11, 8, 8 for CD3.
# Pauli principle: torsion species eps^s pairs with spin species eps^(-s).
# Torsion: H = -F d2/dphi2 + V3/2 (1-cos 3phi) + V6/2 (1-cos 6phi), in eV.
# F = hbar^2/(2 I_rot); splitting = lowest E level minus lowest A level.
from collections import Counter
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

EPS = np.exp(2j * np.pi / 3)
EV = const.e
KB = const.k / EV


def permutation_matrix(n, order):
    states = list(product(range(n), repeat=3))
    index = {state: i for i, state in enumerate(states)}
    matrix = np.zeros((n**3, n**3))
    for state in states:
        image = tuple(state[j] for j in order)
        matrix[index[image], index[state]] = 1
    return matrix


def species_projector(P, s):
    return (np.eye(len(P)) + EPS**(-s) * P + EPS**(-2 * s) * P @ P) / 3


def range_basis(projector):
    values, vectors = np.linalg.eigh(projector)
    assert np.all(np.minimum(abs(values), abs(values - 1)) < 1e-9)
    return vectors[:, values > 0.5]


def site_operators(n):
    spin = (n - 1) / 2
    m = spin - np.arange(n)
    iz = np.diag(m)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    ix = (raising + raising.T) / 2
    iy = (raising - raising.T) / 2j
    one = np.eye(n)

    def place(op, site):
        factors = [one, one, one]
        factors[site] = op
        return np.kron(np.kron(factors[0], factors[1]), factors[2])
    return [[place(op, site) for site in range(3)] for op in (ix, iy, iz)]


def multiplets_by_diagonalization(n, s, P):
    basis = range_basis(species_projector(P, s))
    total = [sum(component) for component in site_operators(n)]
    square = sum(op @ op for op in total)
    values = np.linalg.eigvalsh(basis.conj().T @ square @ basis)
    twice_j = np.sqrt(1 + 4 * np.maximum(values, 0)) - 1
    assert np.allclose(twice_j, np.rint(twice_j), atol=1e-6)
    counts = Counter(int(x) for x in np.rint(twice_j))
    assert all(c % (j + 1) == 0 for j, c in counts.items())
    return {j: c // (j + 1) for j, c in counts.items()}


def multiplets_by_characters(n, s):
    twice_m = [n - 1 - 2 * i for i in range(n)]
    all_states = Counter(sum(x) for x in product(twice_m, repeat=3))
    fixed = Counter(3 * m for m in twice_m)
    weight = 2 if s == 0 else -1

    def number(M):
        return (all_states[M] + weight * fixed[M]) // 3
    found = {J: number(J) - number(J + 2)
             for J in range(3 * (n - 1) + 1)}
    return {J: c for J, c in found.items() if c}


def orbit_counts(n):
    orbits = {frozenset([(a, b, c), (c, a, b), (b, c, a)])
              for a, b, c in product(range(n), repeat=3)}
    return Counter(len(orbit) for orbit in orbits)


def torsion_matrix(F, V3, s, V6=0.0, kmax=20):
    k = np.arange(-kmax, kmax + 1)
    size = len(k)
    H = np.diag(F * (3 * k + s)**2 + (V3 + V6) / 2)
    H -= V3 / 4 * (np.eye(size, k=1) + np.eye(size, k=-1))
    H -= V6 / 4 * (np.eye(size, k=2) + np.eye(size, k=-2))
    return H


def torsion_levels(F, V3, s, V6=0.0):
    return np.linalg.eigvalsh(torsion_matrix(F, V3, s, V6))


def splitting(F, V3, V6=0.0):
    return torsion_levels(F, V3, 1, V6)[0] - torsion_levels(F, V3, 0, V6)[0]


def floquet_trace(F, V3, energy):
    def slope(phi, y):
        g = (V3 / 2 * (1 - np.cos(3 * phi)) - energy) / F
        return [y[1], g * y[0], y[3], g * y[2]]
    run = solve_ivp(slope, (0, 2 * np.pi / 3), [1, 0, 0, 1],
                    method="DOP853", rtol=1e-11, atol=1e-12)
    assert run.success
    return run.y[0, -1] + run.y[3, -1]


def allowed_levels(n, F, V3, P):
    # Torsion and spin together, restricted to functions invariant under
    # the simultaneous cyclic permutation of positions and spins.
    m = np.arange(-15, 16)
    H = np.diag(F * m**2 + V3 / 2)
    H -= V3 / 4 * (np.eye(len(m), k=3) + np.eye(len(m), k=-3))
    cyclic = np.kron(np.diag(EPS**m), P)
    basis = range_basis(species_projector(cyclic, 0))
    full = np.kron(H, np.eye(n**3))
    return np.linalg.eigvalsh(basis.conj().T @ full @ basis)


def pair_splitting(F, V3, W):
    # Two rotors coupled by W/2 (1-cos 3(phi1-phi2)); one goes from A to E.
    kmax = 9
    size = 2 * kmax + 1
    up = np.eye(size, k=-1)
    one = np.eye(size)
    coupling = W / 2 * np.eye(size**2)
    coupling -= W / 4 * (np.kron(up, up.T) + np.kron(up.T, up))
    second = np.kron(one, torsion_matrix(F, V3, 0, kmax=kmax))
    lowest = []
    for s in (0, 1):
        first = np.kron(torsion_matrix(F, V3, s, kmax=kmax), one)
        lowest.append(np.linalg.eigvalsh(first + second + coupling)[0])
    return lowest[1] - lowest[0]


def a_fraction(F, V3, T, n_a, n_e):
    levels_a = torsion_levels(F, V3, 0)
    levels_e = torsion_levels(F, V3, 1)
    z_a = np.exp(-(levels_a - levels_a[0]) / (KB * T)).sum()
    z_e = np.exp(-(levels_e - levels_a[0]) / (KB * T)).sum()
    return n_a * z_a / (n_a * z_a + 2 * n_e * z_e)


# The general counting formula against eigenvalues of the permutation matrix
for n in range(2, 6):
    eigenvalues = np.linalg.eigvals(permutation_matrix(n, (2, 0, 1)))
    counted = [int(np.sum(abs(eigenvalues - EPS**s) < 1e-6))
               for s in (0, 1, 2)]
    assert counted == [(n**3 + 2 * n) // 3] + 2 * [(n**3 - n) // 3]

# Round model parameters, not fitted to a compound. The splittings and cold
# populations are model values only; solid tetramethyltin has smaller CH3
# splittings, which need higher barriers in this model.
V3 = 0.02
bond = 1.09
sin_tetra = np.sqrt(8) / 3
radius = bond * sin_tetra
tin_carbon = 2.1
quadrupole_hz = 170e3
deuterium_purity = 0.99
quadrupole = const.h * quadrupole_hz / EV
print(f"barrier V3 = {V3:.3f} eV; C-H and C-D bond = {bond:.2f} angstrom")
print(f"distance of H or D from the axis = {radius:.4f} angstrom")

results = {}
for name, n, mass in (("CH3", 2, const.m_p),
                      ("CD3", 3, const.physical_constants["deuteron mass"][0])):
    P = permutation_matrix(n, (2, 0, 1))
    ranks = [range_basis(species_projector(P, s)).shape[1] for s in (0, 1, 2)]
    orbits = orbit_counts(n)
    assert ranks == [orbits[1] + orbits[3], orbits[3], orbits[3]]
    print(f"{name}: {n**3} spin functions, trace of P = {np.trace(P):.0f}")
    print(f"{name}: fixed functions {orbits[1]}, orbits of three {orbits[3]}")
    print(f"{name}: A, Ea, Eb = {ranks[0]}, {ranks[1]}, {ranks[2]}")

    for s, label in ((0, "A"), (1, "Ea"), (2, "Eb")):
        found = multiplets_by_diagonalization(n, s, P)
        assert found == multiplets_by_characters(n, s)
        if s < 2:
            text = ", ".join(f"J={j / 2:g} (x{found[j]})"
                             for j in sorted(found, reverse=True))
            print(f"{name}: total spins in {label}: {text}")
        else:
            assert found == multiplets_by_diagonalization(n, 1, P)

    swaps = sum(permutation_matrix(n, order)
                for order in ((1, 0, 2), (0, 2, 1), (2, 1, 0)))
    turns = np.eye(n**3) + P + P @ P
    symmetric = range_basis((turns + swaps) / 6).shape[1]
    antisymmetric = range_basis((turns - swaps) / 6).shape[1]
    assert symmetric + antisymmetric == ranks[0]
    print(f"{name}: A = {symmetric} symmetric + {antisymmetric} antisymmetric")

    # A sum of equal site operators keeps the species; Iz (CH3) or Iz^2 (CD3)
    # on a single site mixes them
    sites = site_operators(n)[2]
    if n == 3:
        sites = [op @ op for op in sites]
    left, right = species_projector(P, 0), species_projector(P, 1)
    mixing = np.linalg.norm(left @ sites[0] @ right, 2)
    assert np.linalg.norm(left @ sum(sites) @ right, 2) < 1e-12
    assert mixing > 0.1

    inertia = 3 * mass * (radius * 1e-10)**2
    F = const.hbar**2 / (2 * inertia) / EV
    levels_a, levels_e = (torsion_levels(F, V3, s) for s in (0, 1))
    gap = splitting(F, V3)
    assert gap > 0
    assert np.allclose(levels_e, torsion_levels(F, V3, -1), atol=1e-12)
    assert abs(floquet_trace(F, V3, levels_a[0]) - 2) < 1e-4
    assert abs(floquet_trace(F, V3, levels_e[0]) + 1) < 1e-4

    allowed = allowed_levels(n, F, V3, P)
    weight_a = int(np.sum(abs(allowed - levels_a[0]) < 0.1 * gap))
    weight_e = int(np.sum(abs(allowed - levels_e[0]) < 0.1 * gap))
    assert (weight_a, weight_e) == (ranks[0], ranks[1] + ranks[2])
    assert allowed[n**3] - allowed[n**3 - 1] > 10 * gap
    print(f"{name}: F = {F:.4e} eV; lowest A level = {levels_a[0]:.5e} eV")
    print(f"{name}: splitting = {gap:.3e} eV = {gap / KB:.3e} K")
    print(f"{name}: next A level lies {levels_a[1] - levels_a[0]:.3e} eV higher")
    print(f"{name}: allowed states at lowest A: {weight_a}, at E: {weight_e}")

    fractions = [a_fraction(F, V3, T, ranks[0], ranks[1])
                 for T in (300, 4, 0.1)]
    limit = ranks[0] / n**3
    two_level = ranks[0] / (ranks[0] + 2 * ranks[1] * np.exp(-gap / (KB * 4)))
    assert abs(fractions[0] - limit) < 1e-3
    assert abs(fractions[1] - two_level) < 1e-6
    print(f"{name}: A fraction, equal torsional sums = {limit:.4f}")
    print(f"{name}: A fraction at 300, 4, 0.1 K = "
          + ", ".join(f"{x:.4f}" for x in fractions))

    # Sizes of neglected effects. Free frame: the other ligands are point masses
    # at their carbons, with no total angular momentum about the bond.
    ligand_mass = 12 * const.atomic_mass + 3 * mass
    frame = 3 * ligand_mass * (tin_carbon * 1e-10 * sin_tetra)**2
    free_frame = splitting(F * (1 + inertia / frame), V3)
    sixfold = splitting(F, V3, V6=0.1 * V3)
    assert abs(pair_splitting(F, V3, 0.0) / gap - 1) < 1e-3
    coupled = pair_splitting(F, V3, 0.1 * V3)
    print(f"{name}: splitting with free frame = {free_frame:.3e} eV")
    print(f"{name}: splitting with V6 = {0.1 * V3:.3f} eV: {sixfold:.3e} eV")
    print(f"{name}: splitting, rotor coupling {0.1 * V3:.3f} eV: {coupled:.3e} eV")
    stiff = {barrier: splitting(F, barrier) for barrier in (0.03, 0.07)}
    for barrier, value in stiff.items():
        print(f"{name}: splitting at V3 = {barrier:.2f} eV: {value:.3e} eV")
    results[name] = dict(gap=gap, stiff=stiff[0.07], mixing=mixing)

gamma = const.physical_constants["proton gyromag. ratio"][0]
distance = np.sqrt(3) * radius * 1e-10
dipolar = const.mu_0 * gamma**2 * const.hbar**2 / (4 * np.pi * distance**3) / EV
print(f"H-H distance = {distance * 1e10:.3f} angstrom")
print(f"H-H dipolar coupling = {dipolar:.2e} eV")
print(f"dipolar coupling / CH3 splitting = {dipolar / results['CH3']['gap']:.1e}")
print(f"rough D quadrupole coupling = {quadrupole:.1e} eV")
print(f"quadrupole / CD3 splitting = {quadrupole / results['CD3']['gap']:.1e}")
print(f"same ratio at V3 = 0.07 eV = {quadrupole / results['CD3']['stiff']:.1e}")
print(f"A-Ea norm of one-site Iz^2 in CD3 = {results['CD3']['mixing']:.4f}")
print(f"CH3 / CD3 splitting = {results['CH3']['gap'] / results['CD3']['gap']:.1f}")
print(f"D purity {deuterium_purity:.2f}: full CD3 share = "
      f"{deuterium_purity**3:.4f}")
print("tests ok")
```

Output:

```
barrier V3 = 0.020 eV; C-H and C-D bond = 1.09 angstrom
distance of H or D from the axis = 1.0277 angstrom
CH3: 8 spin functions, trace of P = 2
CH3: fixed functions 2, orbits of three 2
CH3: A, Ea, Eb = 4, 2, 2
CH3: total spins in A: J=1.5 (x1)
CH3: total spins in Ea: J=0.5 (x1)
CH3: A = 4 symmetric + 0 antisymmetric
CH3: F = 6.5493e-04 eV; lowest A level = 5.00200e-03 eV
CH3: splitting = 3.850e-05 eV = 4.468e-01 K
CH3: next A level lies 9.542e-03 eV higher
CH3: allowed states at lowest A: 4, at E: 4
CH3: A fraction, equal torsional sums = 0.5000
CH3: A fraction at 300, 4, 0.1 K = 0.5000, 0.5279, 0.9887
CH3: splitting with free frame = 4.122e-05 eV
CH3: splitting with V6 = 0.002 eV: 3.315e-05 eV
CH3: splitting, rotor coupling 0.002 eV: 3.147e-05 eV
CH3: splitting at V3 = 0.03 eV: 1.031e-05 eV
CH3: splitting at V3 = 0.07 eV: 1.739e-07 eV
CD3: 27 spin functions, trace of P = 3
CD3: fixed functions 3, orbits of three 8
CD3: A, Ea, Eb = 11, 8, 8
CD3: total spins in A: J=3 (x1), J=1 (x1), J=0 (x1)
CD3: total spins in Ea: J=2 (x1), J=1 (x1)
CD3: A = 10 symmetric + 1 antisymmetric
CD3: F = 3.2763e-04 eV; lowest A level = 3.64382e-03 eV
CD3: splitting = 1.615e-06 eV = 1.874e-02 K
CD3: next A level lies 6.876e-03 eV higher
CD3: allowed states at lowest A: 11, at E: 16
CD3: A fraction, equal torsional sums = 0.4074
CD3: A fraction at 300, 4, 0.1 K = 0.4074, 0.4085, 0.4533
CD3: splitting with free frame = 1.894e-06 eV
CD3: splitting with V6 = 0.002 eV: 1.184e-06 eV
CD3: splitting, rotor coupling 0.002 eV: 1.140e-06 eV
CD3: splitting at V3 = 0.03 eV: 2.147e-07 eV
CD3: splitting at V3 = 0.07 eV: 4.973e-10 eV
H-H distance = 1.780 angstrom
H-H dipolar coupling = 8.81e-11 eV
dipolar coupling / CH3 splitting = 2.3e-06
rough D quadrupole coupling = 7.0e-10 eV
quadrupole / CD3 splitting = 4.4e-04
same ratio at V3 = 0.07 eV = 1.4e+00
A-Ea norm of one-site Iz^2 in CD3 = 0.3333
CH3 / CD3 splitting = 23.8
D purity 0.99: full CD3 share = 0.9703
tests ok
```
